**Small-flux Landau levels compared with Harper spectra**

The program tests \(E_n/t=-4+(2n+1)b-b^2[1+(2n+1)^2]/16+O(b^3)\) for a square lattice. Here \(t\) is the hopping energy, \(n\) the level index, and \(b=2\pi\phi\), with \(\phi\) the flux per cell in units of \(h/e\). It asserts that Harper's equation agrees with a two-dimensional torus in another gauge, and that the \(b^2\) and \(b^3\) coefficients agree with diagonalized spectra within stated tolerances. Further assertions cover the ladder-operator algebra, the residuals of sampled oscillator states, the Mathieu bound, the three-level clusters at \(\phi=3/200\), and the subband widths. At \(\phi=1/50\), the formula for the lowest level differs from the Harper centre by \(1.0\times10^{-5}t\), close to the predicted \(b^3\) term. At \(n=12\) the difference grows to \(0.036t\), which shows the loss of accuracy higher in the band.

## Numerical verification

```python
"""
Result under test: square-lattice Landau levels at small flux,
  E_n/t = -4 + (2n+1) b - b^2 [1 + (2n+1)^2]/16 + O(b^3),
where t is the hopping energy (hopping amplitude -t), b = 2 pi phi,
phi is the flux per cell in units of h/e, and n = 0, 1, 2, ...
The next term is b^3 [n^3 + (n+1)^3]/192.
Energies are in units of t and lengths in lattice constants, except for the
ladder matrices (units where b = 1) and the final laboratory example (SI units).
The reference is direct diagonalization of Harper's equation.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad


def harper_matrix(p, q, theta, ky):
    """Harper matrix at flux p/q; theta = q*kx is the phase round the ring."""
    m = np.arange(q)
    h = np.diag(-2 * np.cos(ky + 2 * np.pi * p * m / q)).astype(complex)
    for j in range(q - 1):
        h[j, j + 1] -= 1
        h[j + 1, j] -= 1
    h[q - 1, 0] -= np.exp(1j * theta)
    h[0, q - 1] -= np.exp(-1j * theta)
    return h


def centre_levels(q):
    """Levels at flux 1/q where cos(q kx) + cos(q ky) = 0."""
    return np.linalg.eigvalsh(harper_matrix(1, q, 0.0, np.pi / q).real)


def leading(n, b):
    return -4 + (2 * n + 1) * b


def second_order(n, b):
    return leading(n, b) - b**2 * (1 + (2 * n + 1)**2) / 16


def cubic_term(n, b):
    return b**3 * (n**3 + (n + 1)**3) / 192


def subband_width(levels, n):
    """Width of a narrow subband from the distances to all other levels."""
    return 8 / np.exp(np.sum(np.log(np.abs(np.delete(levels, n) - levels[n]))))


# Harper's equation against a two-dimensional torus in the other Landau gauge.
side = 12
b_torus = 2 * np.pi / side
torus = np.zeros((side**2, side**2), dtype=complex)


def site(x, y):
    return (x % side) * side + (y % side)


for x in range(side):
    for y in range(side):
        hop_x = -np.exp(-1j * b_torus * y)
        torus[site(x + 1, y), site(x, y)] += hop_x
        torus[site(x, y), site(x + 1, y)] += np.conj(hop_x)
        torus[site(x, y + 1), site(x, y)] -= 1
        torus[site(x, y), site(x, y + 1)] -= 1
for x in range(side):
    for y in range(side):
        corners = [site(x, y), site(x + 1, y), site(x + 1, y + 1),
                   site(x, y + 1), site(x, y)]
        loop = np.prod([torus[corners[i + 1], corners[i]] for i in range(4)])
        assert abs(np.angle(loop) - b_torus) < 1e-12
harper_union = np.sort(np.concatenate([
    np.linalg.eigvalsh(harper_matrix(1, side, 0.0, 2 * np.pi * j / side))
    for j in range(side)]))
torus_error = np.max(np.abs(np.linalg.eigvalsh(torus) - harper_union))
assert torus_error < 1e-11

# Commutator of the two kinetic momenta acting on an arbitrary function.
pos, bs, ks = sp.symbols("pos b k", real=True)
func = sp.Function("f")(pos)


def kx_op(g):
    return -sp.I * sp.diff(g, pos)


def ky_op(g):
    return (ks + bs * pos) * g


assert sp.simplify(kx_op(ky_op(func)) - ky_op(kx_op(func)) + sp.I * bs * func) == 0

# Taylor coefficients of the lattice dispersion.
kk = sp.symbols("kk")
taylor = sp.series(-2 * sp.cos(kk), kk, 0, 8).removeO()
assert sp.expand(taylor - (-2 + kk**2 - kk**4 / 12 + kk**6 / 360)) == 0

# Perturbation theory with explicit ladder matrices, in units where b = 1.
size = 40
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
k_y = (lower + lower.T) / np.sqrt(2)
k_x = -1j * (lower - lower.T) / np.sqrt(2)
quadratic = (k_x @ k_x + k_y @ k_y).real
quartic = (np.linalg.matrix_power(k_x, 4) + np.linalg.matrix_power(k_y, 4)).real
sextic = (np.linalg.matrix_power(k_x, 6) + np.linalg.matrix_power(k_y, 6)).real
for n in range(10):
    assert abs(quadratic[n, n] - (2 * n + 1)) < 1e-11
    assert abs(quartic[n, n] - (6 * n**2 + 6 * n + 3) / 2) < 1e-9
    assert abs(-quartic[n, n] / 12 + (1 + (2 * n + 1)**2) / 16) < 1e-10
    coupled = [m for m in range(25) if m != n and abs(quartic[m, n]) > 1e-9]
    assert coupled == [m for m in (n - 4, n + 4) if m >= 0]
    second_sum = sum((quartic[m, n] / 12)**2 / (2 * (n - m)) for m in coupled)
    assert abs(sextic[n, n] / 360 + second_sum - cubic_term(n, 1.0)) < 1e-9

# Coefficients and order of the error, extracted from Harper spectra.
spectra = {q: centre_levels(q) for q in (200, 400)}
b_coarse, b_fine = 2 * np.pi / 200, 2 * np.pi / 400
fitted_b2, cubic_ratio, error_order = [], [], []
for n in range(5):
    c_coarse = (spectra[200][n] - leading(n, b_coarse)) / b_coarse**2
    c_fine = (spectra[400][n] - leading(n, b_fine)) / b_fine**2
    fitted_b2.append(2 * c_fine - c_coarse)
    assert abs(fitted_b2[n] + (1 + (2 * n + 1)**2) / 16) < 5e-4
    err_coarse = spectra[200][n] - second_order(n, b_coarse)
    err_fine = spectra[400][n] - second_order(n, b_fine)
    error_order.append(np.log2(err_coarse / err_fine))
    cubic_ratio.append(err_fine / cubic_term(n, b_fine))
    assert abs(error_order[n] - 3) < 0.05
    assert abs(cubic_ratio[n] - 1) < 0.02


# Oscillator states sampled on the integers: norm and residual.
def sampled_states(b, count):
    m = np.arange(-int(np.pi / b) - 1, int(np.pi / b) + 2)
    s = np.sqrt(b) * m
    states = [(b / np.pi)**0.25 * np.exp(-s**2 / 2)]
    states.append(np.sqrt(2) * s * states[0])
    for j in range(1, count - 1):
        states.append(np.sqrt(2 / (j + 1)) * s * states[j]
                      - np.sqrt(j / (j + 1)) * states[j - 1])
    return m, np.array(states)


def trial_residual(n, b):
    m, states = sampled_states(b, n + 6)
    overlap = states @ states.T
    assert np.max(np.abs(overlap - np.eye(len(states)))) < 1e-10
    up = np.sqrt((n + 1) * (n + 2) * (n + 3) * (n + 4))
    u = states[n] + b / 192 * up * states[n + 4]
    if n >= 4:
        down = np.sqrt(n * (n - 1) * (n - 2) * (n - 3))
        u = u - b / 192 * down * states[n - 4]
    hu = -u[2:] - u[:-2] - 2 * np.cos(b * m[1:-1]) * u[1:-1]
    return np.linalg.norm(hu - second_order(n, b) * u[1:-1]) / np.linalg.norm(u)


residual_order = {}
for n in (0, 2, 4):
    residual_order[n] = np.log2(trial_residual(n, b_coarse)
                                / trial_residual(n, b_fine))
    assert abs(residual_order[n] - 3) < 0.15

# Interpolation bound that excludes extra low levels, and the Mathieu limit.
mathieu_over_b = {}
for q in (50, 400):
    b = 2 * np.pi / q
    waves = np.arange(-60, 61)
    # The half-cell shift of the potential does not change its ring spectrum.
    mathieu = np.diag((b * waves)**2 + 2.0)
    mathieu -= np.eye(len(waves), k=1) + np.eye(len(waves), k=-1)
    mu = np.linalg.eigvalsh(mathieu)
    lam = centre_levels(q) + 4
    for k in range(6):
        assert mu[k] <= (lam[k] + b**2 / 6) / (1 - lam[k] / 6)
    mathieu_over_b[q] = mu[:4] / b
for k in range(4):
    gap_coarse = abs(mathieu_over_b[50][k] - (2 * k + 1))
    gap_fine = abs(mathieu_over_b[400][k] - (2 * k + 1))
    assert gap_fine < 0.2 * gap_coarse and gap_fine < 0.05

# At flux 3/200 every Landau level must hold three subbands.
b_three = 2 * np.pi * 3 / 200
three = np.linalg.eigvalsh(harper_matrix(3, 200, 0.0, 0.1))
for n in range(4):
    group = three[3 * n:3 * n + 3]
    assert np.ptp(group) < 1e-9
    remainder = group.mean() - second_order(n, b_three)
    assert abs(remainder / cubic_term(n, b_three) - 1) < 0.10
assert three[3] - three[2] > b_three

# Momentum dependence of the Harper determinant.
rng = np.random.default_rng(4)
for energy in (-3.1, 0.4, 2.2):
    invariant = []
    for _ in range(6):
        theta, ky = rng.uniform(0, 2 * np.pi, 2)
        det = np.linalg.det(harper_matrix(1, 7, theta, ky) - energy * np.eye(7))
        invariant.append(det.real + 2 * np.cos(theta) + 2 * np.cos(7 * ky))
    assert np.ptp(invariant) < 1e-8

# Subband width: direct edges, determinant formula and tunnelling rate.
edge_a = np.linalg.eigvalsh(harper_matrix(1, 12, 0.0, 0.0))[0]
edge_b = np.linalg.eigvalsh(harper_matrix(1, 12, np.pi, np.pi / 12))[0]
direct_width = abs(edge_a - edge_b)
formula_width = subband_width(centre_levels(12), 0)
assert abs(formula_width / direct_width - 1) < 1e-3
gamma = quad(lambda y: np.arccosh(2 - np.cos(y)), 0, np.pi)[0] / np.pi
width_40 = subband_width(centre_levels(40), 0)
width_80 = subband_width(centre_levels(80), 0)
fitted_gamma = np.log(width_40 * np.sqrt(40) / (width_80 * np.sqrt(80))) / 40
assert abs(fitted_gamma - gamma) < 0.005

# Worked example at flux 1/50.
q_example = 50
b_ex = 2 * np.pi / q_example
levels = centre_levels(q_example)
for n in range(4):
    assert abs(levels[n] - second_order(n, b_ex)) < abs(levels[n] - leading(n, b_ex))
high_error = abs(levels[12] - second_order(12, b_ex))
assert high_error > 10 * abs(levels[3] - second_order(3, b_ex))

print(f"flux per cell phi = {1 / q_example:.4f} h/e")
print(f"b = 2 pi phi = {b_ex:.6f} (dimensionless)")
for n in (0, 1, 2, 3, 12):
    print(f"n={n}: leading = {leading(n, b_ex):.6f} t, "
          f"with b^2 = {second_order(n, b_ex):.6f} t")
    print(f"n={n}: Harper centre = {levels[n]:.6f} t, "
          f"width = {subband_width(levels, n):.1e} t")
    print(f"n={n}: Harper - formula = {levels[n] - second_order(n, b_ex):.3e} t, "
          f"b^3 term = {cubic_term(n, b_ex):.3e} t")
print(f"first spacing, leading 2b = {2 * b_ex:.6f} t")
print(f"first spacing, with b^2 = "
      f"{second_order(1, b_ex) - second_order(0, b_ex):.6f} t")
print(f"first spacing, Harper = {levels[1] - levels[0]:.6f} t")
for n in range(3):
    print(f"n={n}: b^2 coefficient from Harper = {fitted_b2[n]:.5f}, "
          f"formula = {-(1 + (2 * n + 1)**2) / 16:.5f}")
    print(f"n={n}: order of error = {error_order[n]:.4f}, "
          f"error / b^3 term at phi=1/400 = {cubic_ratio[n]:.4f}")
for n in residual_order:
    print(f"n={n}: order of sampled-state residual = {residual_order[n]:.3f}")
print(f"torus - Harper, largest difference = {torus_error:.1e} t")
print(f"phi=3/200: spread of lowest three levels = {np.ptp(three[:3]):.1e} t")
print(f"phi=3/200: gap to the fourth level = {three[3] - three[2]:.6f} t")
print(f"phi=1/12: lowest width, direct = {direct_width:.4e} t")
print(f"phi=1/12: lowest width, determinant = {formula_width:.4e} t")
print(f"tunnelling rate gamma, integral = {gamma:.5f} per unit q")
print(f"tunnelling rate gamma, from widths = {fitted_gamma:.5f} per unit q")
field, cell = 10.0, 0.4e-9
phi_lab = field * cell**2 * constants.e / constants.h
print(f"chosen field = {field:.1f} T, lattice constant = {cell * 1e9:.1f} nm")
print(f"flux per cell at that field = {phi_lab:.3e} h/e")
print("finished without a failed check")
```

It prints:

```
flux per cell phi = 0.0200 h/e
b = 2 pi phi = 0.125664 (dimensionless)
n=0: leading = -3.874336 t, with b^2 = -3.876310 t
n=0: Harper centre = -3.876300 t, width = 4.2e-25 t
n=0: Harper - formula = 1.000e-05 t, b^3 term = 1.034e-05 t
n=1: leading = -3.623009 t, with b^2 = -3.632878 t
n=1: Harper centre = -3.632788 t, width = 5.1e-23 t
n=1: Harper - formula = 9.031e-05 t, b^3 term = 9.302e-05 t
n=2: leading = -3.371681 t, with b^2 = -3.397342 t
n=2: Harper centre = -3.396992 t, width = 3.0e-21 t
n=2: Harper - formula = 3.501e-04 t, b^3 term = 3.617e-04 t
n=3: leading = -3.120354 t, with b^2 = -3.169702 t
n=3: Harper centre = -3.168797 t, width = 1.2e-19 t
n=3: Harper - formula = 9.050e-04 t, b^3 term = 9.405e-04 t
n=12: leading = -0.858407 t, with b^2 = -1.476245 t
n=12: Harper centre = -1.440677 t, width = 2.5e-09 t
n=12: Harper - formula = 3.557e-02 t, b^3 term = 4.057e-02 t
first spacing, leading 2b = 0.251327 t
first spacing, with b^2 = 0.243432 t
first spacing, Harper = 0.243512 t
n=0: b^2 coefficient from Harper = -0.12500, formula = -0.12500
n=0: order of error = 2.9942, error / b^3 term at phi=1/400 = 0.9961
n=1: b^2 coefficient from Harper = -0.62499, formula = -0.62500
n=1: order of error = 2.9949, error / b^3 term at phi=1/400 = 0.9965
n=2: b^2 coefficient from Harper = -1.62498, formula = -1.62500
n=2: order of error = 2.9944, error / b^3 term at phi=1/400 = 0.9962
n=0: order of sampled-state residual = 2.990
n=2: order of sampled-state residual = 2.987
n=4: order of sampled-state residual = 2.983
torus - Harper, largest difference = 9.8e-15 t
phi=3/200: spread of lowest three levels = 1.7e-14 t
phi=3/200: gap to the fourth level = 0.184088 t
phi=1/12: lowest width, direct = 1.3892e-05 t
phi=1/12: lowest width, determinant = 1.3892e-05 t
tunnelling rate gamma, integral = 1.16624 per unit q
tunnelling rate gamma, from widths = 1.16585 per unit q
chosen field = 10.0 T, lattice constant = 0.4 nm
flux per cell at that field = 3.869e-04 h/e
finished without a failed check
```
